# Two derivations of the 1/(Kh) law for threading dislocation density: a program that tests the result

```python
"""Threading dislocation density under pairwise annihilation.

Result under test: d rho/dh = -K rho^2 with rho(h0) = rho0 > 0 gives
rho = 1 / (1/rho0 + K (h - h0)), so K h rho -> 1 for every fixed rho0 > 0.
rho: threads per area; h: film thickness; h0: starting thickness;
K: annihilation length; r_A: annihilation radius;
u: lateral displacement of a thread's surface point per unit thickness;
shift = 1/(K rho0) - h0; D: conserved excess of one Burgers sign.
For straight, uncorrelated threads with Burgers vector +b or -b and
uniformly random azimuth independent of sign, K = 4 r_A u / pi.
Lengths are in micrometres and densities in 1/um^2 unless labelled.
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.spatial import cKDTree

PER_CM2 = 1.0e8  # number of 1/cm^2 in one 1/um^2


def density(h, rho0, K, h0):
    return 1.0 / (1.0 / rho0 + K * (h - h0))


def thickness_needed(rho0, K, h0, eps):
    shift = 1.0 / (K * rho0) - h0
    factor = (1 - eps) / eps if shift > 0 else (1 + eps) / eps
    return max(h0, abs(shift) * factor)


def density_with_excess(h, rho0, D, K, h0):
    q = (rho0 - D) / (rho0 + D) * np.exp(-2 * K * D * (h - h0))
    return D * (1 + q) / (1 - q)


def integrate(rho0, K, h0, h_end):
    """Numerical solution of the rate equation, with dense output."""
    run = solve_ivp(lambda h, y: -K * y**2, (h0, h_end), [rho0],
                    method="DOP853", rtol=1e-11, atol=1e-14,
                    dense_output=True)
    assert run.success
    return lambda h: run.sol(h)[0]


def annihilate(pos, vel, sign, box, radius, step):
    """Remove opposite pairs that come within radius during one step."""
    reach = radius + 2 * step * np.max(np.hypot(vel[:, 0], vel[:, 1]))
    tree = cKDTree(pos, boxsize=box)
    pairs = tree.query_pairs(reach, output_type="ndarray")
    alive = np.ones(len(pos), dtype=bool)
    pairs = pairs[sign[pairs[:, 0]] != sign[pairs[:, 1]]]
    i, j = pairs[:, 0], pairs[:, 1]
    d = pos[i] - pos[j]
    d -= box * np.round(d / box)
    w = vel[i] - vel[j]
    a = np.sum(w * w, axis=1)
    b = np.sum(d * w, axis=1)
    c = np.sum(d * d, axis=1) - radius**2
    disc = b * b - a * c
    when = np.full(len(pairs), np.inf)
    meets = (c > 0) & (b < 0) & (disc >= 0)
    when[meets] = (-b[meets] - np.sqrt(disc[meets])) / a[meets]
    when[c <= 0] = 0.0
    events = np.flatnonzero(when <= step)
    for k in events[np.argsort(when[events])]:
        if alive[i[k]] and alive[j[k]]:
            alive[i[k]] = alive[j[k]] = False
    return alive


def simulate(count, rho_start, h_grow, step, rng):
    """Moving surface points with r_A = 1, u = 1; no rate equation used."""
    box = np.sqrt(count / rho_start)
    pos = rng.random((count, 2)) * box
    phi = rng.random(count) * 2 * np.pi
    vel = np.column_stack((np.cos(phi), np.sin(phi)))
    sign = np.where(np.arange(count) % 2 == 0, 1, -1)
    keep = annihilate(pos, vel, sign, box, 1.0, 0.0)
    pos, vel, sign = pos[keep], vel[keep], sign[keep]
    first = len(pos) / box**2
    steps = int(np.ceil(h_grow / step))
    dh = h_grow / steps
    for _ in range(steps):
        keep = annihilate(pos, vel, sign, box, 1.0, dh)
        pos, vel, sign = pos[keep], vel[keep], sign[keep]
        pos = (pos + vel * dh) % box
        pos[pos >= box] = 0.0
    return first, len(pos) / box**2, len(pos)


# Model parameters
r_A, u, h0 = 0.020, 1.0, 0.1
K = 4 * r_A * u / np.pi
starts = np.array([1e10, 3e9, 1e9, 1e7]) / PER_CM2
thicknesses = [1.0, 10.0, 100.0]
eps = 0.10

# Mean relative lateral speed from the vector difference
mean_g = quad(lambda p: np.hypot(u - u * np.cos(p), u * np.sin(p)),
              0, 2 * np.pi)[0] / (2 * np.pi)
assert abs(r_A * mean_g / K - 1) < 1e-8

# Closed solution, limit and local exponent against integration
h_far = 1.0e5
for rho0 in list(starts) + [1000.0]:
    numeric = integrate(rho0, K, h0, h_far)
    for h in thicknesses:
        assert abs(numeric(h) / density(h, rho0, K, h0) - 1) < 1e-6
        d = 1e-3
        slope = np.log(numeric(h * np.exp(d)) / numeric(h * np.exp(-d)))
        assert abs(-slope / (2 * d) - K * h * numeric(h)) < 1e-4
    assert abs(K * h_far * numeric(h_far) - 1) < 0.005
    root = brentq(lambda h: abs(K * h * numeric(h) - 1) - eps, h0, h_far)
    assert abs(root / thickness_needed(rho0, K, h0, eps) - 1) < 1e-5

# Loss of memory: sensitivity and difference of two histories
d = 1e-3
up = integrate(10 * np.exp(d), K, h0, 1000.0)
down = integrate(10 * np.exp(-d), K, h0, 1000.0)
middle = integrate(10.0, K, h0, 1000.0)
for h in thicknesses:
    sensitivity = np.log(up(h) / down(h)) / (2 * d)
    assert abs(sensitivity / (middle(h) / 10.0) - 1) < 1e-4
high = integrate(100.0, K, h0, 1000.0)
gap_limit = (1 / 10.0 - 1 / 100.0) / K**2
gap_numeric = 1000.0**2 * (high(1000.0) - middle(1000.0))
assert abs(gap_numeric / gap_limit - 1) < 0.02  # remaining 1/h terms

# Unequal signs: integrate the two populations separately
rho_x, D = 1e9 / PER_CM2, 1e8 / PER_CM2
excess_h = [10.0, 100.0, 1000.0]
two = solve_ivp(lambda h, y: [-2 * K * y[0] * y[1]] * 2, (h0, 1000.0),
                [(rho_x + D) / 2, (rho_x - D) / 2], method="DOP853",
                t_eval=excess_h, rtol=1e-10, atol=1e-13)
assert two.success
for h, total in zip(excess_h, two.y.sum(axis=0)):
    assert abs(total / density_with_excess(h, rho_x, D, K, h0) - 1) < 1e-6
assert abs(two.y[:, -1].sum() / D - 1) < 1e-6

# Point simulation: r_A = u = 1, two starting densities
rng = np.random.default_rng(2024)
K_unit = 4 / np.pi
h_grow = 5 / (K_unit * 2.5e-4)
sim = [simulate(16000, 1.0e-3, h_grow, 10.0, rng),
       simulate(8000, 2.5e-4, h_grow, 10.0, rng)]
K_sim = [(1 / end - 1 / first) / h_grow for first, end, _ in sim]
# Final counts near one thousand leave statistical errors of some percent
for value in K_sim:
    assert abs(value / K_unit - 1) < 0.12
ratio_start = sim[0][0] / sim[1][0]
ratio_end = sim[0][1] / sim[1][1]
ratio_theory = (density(h_grow, sim[0][0], K_unit, 0)
                / density(h_grow, sim[1][0], K_unit, 0))
assert abs(ratio_end / ratio_theory - 1) < 0.15

print(f"annihilation radius r_A = {r_A * 1000:.1f} nm")
print(f"lateral displacement per thickness u = {u:.2f}")
print(f"mean relative lateral speed <g> = {mean_g:.4f}")
print(f"annihilation length K = {K * 1000:.2f} nm")
print(f"starting thickness h0 = {h0:.2f} um")
for h in thicknesses:
    print(f"limit law 1/(K h) at {h:.0f} um = {PER_CM2 / (K * h):.3e} cm^-2")
for rho0 in starts:
    print(f"START rho0 = {rho0 * PER_CM2:.1e} cm^-2: "
          f"r_A^2 rho0 = {r_A**2 * rho0:.1e}, "
          f"1/(K rho0) = {1 / (K * rho0):.4g} um")
    for h in thicknesses:
        rho = density(h, rho0, K, h0)
        print(f"  h = {h:.0f} um: rho = {rho * PER_CM2:.3e} cm^-2, "
              f"K h rho = {K * h * rho:.4f}, rho/rho0 = {rho / rho0:.4f}")
    print(f"  within {100 * eps:.0f} percent of 1/(K h) from h = "
          f"{thickness_needed(rho0, K, h0, eps):.4g} um")
print(f"EXCESS case: rho0 = {rho_x * PER_CM2:.1e} cm^-2, "
      f"D = {D * PER_CM2:.1e} cm^-2, 1/(K D) = {1 / (K * D):.2f} um")
for h in excess_h:
    rho = density_with_excess(h, rho_x, D, K, h0)
    print(f"  h = {h:.0f} um: rho = {rho * PER_CM2:.3e} cm^-2, "
          f"balanced rho = {density(h, rho_x, K, h0) * PER_CM2:.3e} cm^-2")
print(f"SIMULATION (r_A = u = 1): thickness grown = {h_grow:.0f} r_A")
print(f"  predicted K = {K_unit:.4f} r_A")
for (first, end, left), value in zip(sim, K_sim):
    print(f"  rho from {first:.3e} to {end:.3e} r_A^-2, "
          f"{left} points left, K = {value:.4f} r_A")
print(f"  density ratio: start {ratio_start:.3f}, end {ratio_end:.3f}, "
      f"predicted end {ratio_theory:.3f}")
print("done: every assertion held")
```

Output:

```
annihilation radius r_A = 20.0 nm
lateral displacement per thickness u = 1.00
mean relative lateral speed <g> = 1.2732
annihilation length K = 25.46 nm
starting thickness h0 = 0.10 um
limit law 1/(K h) at 1 um = 3.927e+09 cm^-2
limit law 1/(K h) at 10 um = 3.927e+08 cm^-2
limit law 1/(K h) at 100 um = 3.927e+07 cm^-2
START rho0 = 1.0e+10 cm^-2: r_A^2 rho0 = 4.0e-02, 1/(K rho0) = 0.3927 um
  h = 1 um: rho = 3.038e+09 cm^-2, K h rho = 0.7736, rho/rho0 = 0.3038
  h = 10 um: rho = 3.815e+08 cm^-2, K h rho = 0.9716, rho/rho0 = 0.0382
  h = 100 um: rho = 3.916e+07 cm^-2, K h rho = 0.9971, rho/rho0 = 0.0039
  within 10 percent of 1/(K h) from h = 2.634 um
START rho0 = 3.0e+09 cm^-2: r_A^2 rho0 = 1.2e-02, 1/(K rho0) = 1.309 um
  h = 1 um: rho = 1.778e+09 cm^-2, K h rho = 0.4527, rho/rho0 = 0.5926
  h = 10 um: rho = 3.503e+08 cm^-2, K h rho = 0.8921, rho/rho0 = 0.1168
  h = 100 um: rho = 3.880e+07 cm^-2, K h rho = 0.9881, rho/rho0 = 0.0129
  within 10 percent of 1/(K h) from h = 10.88 um
START rho0 = 1.0e+09 cm^-2: r_A^2 rho0 = 4.0e-03, 1/(K rho0) = 3.927 um
  h = 1 um: rho = 8.135e+08 cm^-2, K h rho = 0.2072, rho/rho0 = 0.8135
  h = 10 um: rho = 2.840e+08 cm^-2, K h rho = 0.7232, rho/rho0 = 0.2840
  h = 100 um: rho = 3.782e+07 cm^-2, K h rho = 0.9631, rho/rho0 = 0.0378
  within 10 percent of 1/(K h) from h = 34.44 um
START rho0 = 1.0e+07 cm^-2: r_A^2 rho0 = 4.0e-05, 1/(K rho0) = 392.7 um
  h = 1 um: rho = 9.977e+06 cm^-2, K h rho = 0.0025, rho/rho0 = 0.9977
  h = 10 um: rho = 9.754e+06 cm^-2, K h rho = 0.0248, rho/rho0 = 0.9754
  h = 100 um: rho = 7.972e+06 cm^-2, K h rho = 0.2030, rho/rho0 = 0.7972
  within 10 percent of 1/(K h) from h = 3533 um
EXCESS case: rho0 = 1.0e+09 cm^-2, D = 1.0e+08 cm^-2, 1/(K D) = 39.27 um
  h = 10 um: rho = 2.954e+08 cm^-2, balanced rho = 2.840e+08 cm^-2
  h = 100 um: rho = 1.010e+08 cm^-2, balanced rho = 3.782e+07 cm^-2
  h = 1000 um: rho = 1.000e+08 cm^-2, balanced rho = 3.912e+06 cm^-2
SIMULATION (r_A = u = 1): thickness grown = 15708 r_A
  predicted K = 1.2732 r_A
  rho from 9.979e-04 to 4.837e-05 r_A^-2, 774 points left, K = 1.2522 r_A
  rho from 2.499e-04 to 4.081e-05 r_A^-2, 1306 points left, K = 1.3052 r_A
  density ratio: start 3.992, end 1.185, predicted end 1.143
done: every assertion held
```
